# Entropy and temperature change of an antipolar phase in a field: a numerical check

```python
"""Inverse electrocaloric response of an antipolar phase.

Free energy density (SI units), A = antipolar, P = polar amplitude:
  f = a(T-T_A)A^2/2 + a(T-T_P)P^2/2 + bA A^4/4 + bP P^4/4
      + g A^2 P^2/2 - E P   (+ lattice part independent of A, P, E)
Result under test: in the antipolar phase a small field E changes the
entropy by dS = (a/2)(g/bA - 1)(E/kappa)^2, where
kappa = a(T-T_P) + g a(T_A-T)/bA > 0 is the inverse susceptibility.
Thus dS > 0, and adiabatic application of E cools, exactly if g > bA.
Entropies on the numerical side come from minimizing f and
differentiating the minimum with respect to temperature.
"""
import numpy as np
import sympy as sp
from scipy.constants import epsilon_0, k as k_B
from scipy.optimize import brentq, minimize_scalar

KV_CM = 1e5            # V/m in one kV/cm
curie_constant = 1.5e5  # K
slope = 1 / (epsilon_0 * curie_constant)
beta = 1e9             # J m^5 / C^4
T_A, T_P = 500.0, 400.0
T_op, E_op = 450.0, 40 * KV_CM
c_lattice = 3e6        # J/(m^3 K)

BASE = dict(aA=slope, aP=slope, bA=beta, bP=beta, g=3 * beta,
            g_slope=0.0, d=0.0)   # d: coefficient of A^6/6


def model(**changes):
    return {**BASE, **changes}


def coefficients(m, T):
    return (m["aA"] * (T - T_A), m["aP"] * (T - T_P),
            m["g"] + m["g_slope"] * (T - T_op))


def energy(m, T, E, A, P):
    qa, qp, g = coefficients(m, T)
    return (qa * A**2 / 2 + qp * P**2 / 2 + m["bA"] * A**4 / 4
            + m["bP"] * P**4 / 4 + g * A**2 * P**2 / 2
            + m["d"] * A**6 / 6 - E * P)


def state(m, T, E, polar=False):
    """Local minimum (A, P), by Newton steps while the field is raised."""
    qa, qp, g = coefficients(m, T)
    if polar:
        x, fields = np.array([0.0, 0.5]), [E]
    else:
        x = np.array([np.sqrt(max(-qa, 0.0) / m["bA"]), 0.0])
        fields = np.linspace(0, E, 11) if E else [0.0]
    for field in fields:
        for _ in range(60):
            A, P = x
            grad = np.array([
                qa * A + m["bA"] * A**3 + g * A * P**2 + m["d"] * A**5,
                qp * P + m["bP"] * P**3 + g * A**2 * P - field])
            cross = 2 * g * A * P
            hess = np.array([
                [qa + 3 * m["bA"] * A**2 + g * P**2 + 5 * m["d"] * A**4,
                 cross],
                [cross, qp + 3 * m["bP"] * P**2 + g * A**2]])
            step = np.linalg.solve(hess, grad)
            x = x - step
            if np.max(np.abs(step)) < 1e-13:
                break
        else:
            raise RuntimeError("minimum not converged")
    assert np.linalg.eigvalsh(hess)[0] > 0, "state is not a minimum"
    return x


def minimum(m, T, E, polar=False):
    return energy(m, T, E, *state(m, T, E, polar))


def entropy(m, T, E, polar=False, h=0.05):
    return -(minimum(m, T + h, E, polar)
             - minimum(m, T - h, E, polar)) / (2 * h)


def entropy_change(m, T, E, polar=False):
    return entropy(m, T, E, polar) - entropy(m, T, 0.0)


def adiabatic_change(m, T, E):
    start = c_lattice * np.log(T) + entropy(m, T, 0.0)
    final = brentq(lambda t: c_lattice * np.log(t) + entropy(m, t, E)
                   - start, T - 2, T + 2, xtol=1e-11)
    return final - T


def kappa_formula(m, T):
    return m["aP"] * (T - T_P) + m["g"] * m["aA"] * (T_A - T) / m["bA"]


base = model()
E_small = 1 * KV_CM

# Small-field law below, at and above the threshold, several temperatures
scan = []
for ratio in (0.5, 0.8, 1.0, 1.5, 3.0):
    m = model(g=ratio * beta)
    for T in (430.0, 450.0, 470.0):
        numeric = entropy_change(m, T, E_small)
        kap = kappa_formula(m, T)
        law = slope / 2 * (ratio - 1) * (E_small / kap)**2
        assert np.isclose(numeric, law, rtol=1e-3, atol=1e-6)
        assert np.isclose(state(m, T, E_small)[1], E_small / kap, rtol=1e-3)
        if ratio != 1:
            assert np.sign(numeric) == np.sign(ratio - 1)
    scan.append((ratio, entropy_change(m, T_op, 10 * KV_CM)))

# Finite polarization on the antipolar branch, and equation of state
A_op, P_op = state(base, T_op, E_op)
dS_op = entropy_change(base, T_op, E_op)
kappa = kappa_formula(base, T_op)
cubic = beta - base["g"]**2 / beta
A0_squared = slope * (T_A - T_op) / beta
assert np.isclose(dS_op, slope / 2 * (3 - 1) * P_op**2, rtol=1e-5)
assert np.isclose(kappa * P_op + cubic * P_op**3, E_op, rtol=1e-9)
assert np.isclose(A_op**2, A0_squared - 3 * P_op**2, rtol=1e-9)

# Maxwell relation: integrate dP/dT over the field
nodes, weights = np.polynomial.legendre.leggauss(12)
maxwell = 0.0
for node, weight in zip(nodes, weights):
    field = E_op * (node + 1) / 2
    dP_dT = (state(base, T_op + 0.05, field)[1]
             - state(base, T_op - 0.05, field)[1]) / 0.1
    maxwell += weight * E_op / 2 * dP_dT
assert np.isclose(maxwell, dS_op, rtol=1e-4)

# Heat capacity of the order and the adiabatic temperature change
c_order = T_op * (entropy(base, T_op + 1, 0) - entropy(base, T_op - 1, 0)) / 2
assert np.isclose(c_order, slope**2 * T_op / (2 * beta), rtol=1e-5)
c_total = c_lattice + c_order
E_test = 2 * KV_CM
law = -T_op / c_total * slope * (E_test / kappa)**2
assert np.isclose(adiabatic_change(base, T_op, E_test), law, rtol=2e-3)
dT_op = adiabatic_change(base, T_op, E_op)
assert dS_op > 0 and dT_op < 0

# Conventional sign above T_A
T_hot = 520.0
law = -slope / 2 * (E_small / (slope * (T_hot - T_P)))**2
assert np.isclose(entropy_change(base, T_hot, E_small), law, rtol=1e-3)
dT_hot = adiabatic_change(base, T_hot, E_op)
assert dT_hot > 0

# Global minimum by brute force; mixed phase on cooling for g = bA/2
A_grid, P_grid = np.meshgrid(np.linspace(0, 0.5, 501),
                             np.linspace(-0.4, 0.4, 401), indexing="ij")


def brute(m, T, E):
    values = energy(m, T, E, A_grid, P_grid)
    i = np.unravel_index(np.argmin(values), values.shape)
    return values[i], A_grid[i], P_grid[i]


lowest, A_b, P_b = brute(base, T_op, E_op)
exact_min = minimum(base, T_op, E_op)
assert exact_min <= lowest + 1e-6
assert lowest - exact_min < 1e-2 * abs(exact_min)
assert abs(A_b - A_op) < 0.005 and abs(P_b - P_op) < 0.005
weak = model(g=0.5 * beta)
T_mixed = T_A - (T_A - T_P) / (1 - 0.5)
assert abs(brute(weak, T_mixed + 10, 0.0)[2]) < 1e-9
_, A_mix, P_mix = brute(weak, T_mixed - 10, 0.0)
assert A_mix > 0.1 and abs(P_mix) > 0.03

# End of the antipolar branch: maximum of E(P) after minimizing over A
P_line = np.linspace(0, 0.1, 201)
f_line = [minimize_scalar(lambda A: energy(base, T_op, 0.0, A, p),
                          bounds=(0, 0.4), method="bounded",
                          options={"xatol": 1e-9}).fun for p in P_line]
E_end_numeric = np.max(np.gradient(np.array(f_line), P_line)[1:-1])
E_end = 2 * kappa / 3 * np.sqrt(kappa / (3 * -cubic))
assert np.isclose(E_end_numeric, E_end, rtol=1e-3)

# Equal free energies of antipolar and polar states; later sign reversal
E_switch = brentq(lambda e: minimum(base, T_op, e)
                  - minimum(base, T_op, e, polar=True),
                  58 * KV_CM, 77 * KV_CM)
assert E_op < E_switch < E_end
dS_switched = entropy_change(base, T_op, E_switch, polar=True)
A0 = np.sqrt(A0_squared)
E_reverse = slope * (T_op - T_P) * A0 + beta * A0**3
assert entropy_change(base, T_op, 0.98 * E_reverse, polar=True) > 0
assert entropy_change(base, T_op, 1.02 * E_reverse, polar=True) < 0

# Two identical sublattices pa, pb with constant bilinear coupling j
A, P, r, j, h4 = sp.symbols("A P r j h4")
pa, pb = (P + A) / 2, (P - A) / 2
sub = sp.Poly(sp.expand(r * (pa**2 + pb**2) / 2 + j * pa * pb
                        + h4 * (pa**4 + pb**4) / 4), A, P)
quadratic_A = 2 * sub.coeff_monomial(A**2)
quadratic_P = 2 * sub.coeff_monomial(P**2)
assert sp.simplify(sp.diff(quadratic_A - quadratic_P, r)) == 0
sub_ratio = sp.simplify(2 * sub.coeff_monomial(A**2 * P**2)
                        / (4 * sub.coeff_monomial(A**4)))
assert sub_ratio == 3

# Unequal slopes: sign set by aA*g/bA - aP
for factor in (2.0, 4.0):
    m = model(aP=factor * slope)
    law = slope / 2 * (3 - factor) * (E_small / kappa_formula(m, T_op))**2
    assert np.isclose(entropy_change(m, T_op, E_small), law, rtol=1e-3)

# Sixth-order term: bA is replaced by bA + 2 d A0^2 in the threshold
d6 = 5e9
sixth = model(d=d6)
X = (-beta + np.sqrt(beta**2 + 4 * d6 * slope * (T_A - T_op))) / (2 * d6)
P_lin = E_small / (slope * (T_op - T_P) + 3 * beta * X)
law = slope / 2 * (3 * beta / (beta + 2 * d6 * X) - 1) * P_lin**2
assert np.isclose(entropy_change(sixth, T_op, E_small), law, rtol=1e-3)
dT_sixth = adiabatic_change(sixth, T_op, E_op)

# Temperature slope of g/bA that would cancel the small-field effect
cancel_slope = (3 - 1) / (T_A - T_op)
m = model(g_slope=cancel_slope * beta)
assert abs(entropy_change(m, T_op, E_small)) < 1e-3 * entropy_change(
    base, T_op, E_small)

# Clamped strain: elastic energy c (Q A^2 + Q P^2)^2 / 2 shifts quartics
stiffness, Q = 1.5e11, 0.02
cs, qs = sp.symbols("cs qs")
elastic = sp.Poly(sp.expand(cs * (qs * A**2 + qs * P**2)**2 / 2), A, P)
shift_b = 4 * elastic.coeff_monomial(A**4)
shift_g = 2 * elastic.coeff_monomial(A**2 * P**2)
assert sp.simplify(shift_b - shift_g) == 0
shift = float(shift_b.subs({cs: stiffness, qs: Q}))
clamped = model(bA=beta + shift, bP=beta + shift, g=3 * beta + shift)
dT_clamped = adiabatic_change(clamped, T_op, E_op)

# Leakage heating over one thermal relaxation time, heat loss left out
thickness, diffusivity, conductivity = 0.5e-3, 0.5e-6, 1e-8
hold_time = thickness**2 / (np.pi**2 * diffusivity)
dT_leak = conductivity * E_op**2 * hold_time / c_lattice
E_breakdown = 100 * KV_CM

# Correlation function of A averaged over a ball of radius xi
gradient = 1e-10
curvature = 2 * slope * (T_A - T_op)
xi = np.sqrt(gradient / curvature)
fluctuation = (k_B * T_op / curvature * (1 - 2 / np.e)
               / (4 * np.pi * xi**3 / 3) / A0_squared)

P_linear = E_op / kappa
dS_linear = slope * P_linear**2
print("Model inputs (round; rough lead zirconate regime)")
print(f"T_A, T_P, operating T: {T_A:.0f}, {T_P:.0f}, {T_op:.0f} K")
print(f"Curie constant: {curie_constant:.2e} K")
print(f"slope a: {slope:.4e} J m/(C^2 K)")
print(f"bA = bP: {beta:.2e} J m^5/C^4")
print(f"g: {base['g']:.2e} J m^5/C^4")
print(f"g/bA from two sublattices: {sub_ratio}")
print(f"lattice heat capacity: {c_lattice/1e6:.2f} J/(cm^3 K)")
print(f"applied field: {E_op/KV_CM:.1f} kV/cm")
print("Results at the operating temperature")
print(f"A at zero field: {100*A0:.3f} uC/cm^2")
print(f"A in the field: {100*A_op:.3f} uC/cm^2")
print(f"kappa: {kappa:.4e} J m/C^2")
print(f"relative susceptibility: {1/(epsilon_0*kappa):.1f}")
print(f"P, linear: {100*P_linear:.3f} uC/cm^2")
print(f"P, full: {100*P_op:.3f} uC/cm^2")
print(f"dS, small-field law: {dS_linear/1e3:.4f} mJ/(cm^3 K)")
print(f"dS, full: {dS_op/1e3:.4f} mJ/(cm^3 K)")
print(f"dS, Maxwell integral: {maxwell/1e3:.4f} mJ/(cm^3 K)")
print(f"order heat capacity: {c_order/1e6:.4f} J/(cm^3 K)")
print(f"dT, small-field law: {-T_op*dS_linear/c_total*1e3:.2f} mK")
print(f"dT, full adiabatic: {dT_op*1e3:.2f} mK")
for e in (10, 20, 30):
    print(f"dT at {e} kV/cm: "
          f"{adiabatic_change(base, T_op, e*KV_CM)*1e3:.2f} mK")
print(f"dT at {T_hot:.0f} K, same field: {dT_hot*1e3:+.2f} mK")
print("dS at 10 kV/cm against g/bA")
for ratio, value in scan:
    print(f"g/bA = {ratio:.1f}: {value + 0.0:+.3f} J/(m^3 K)")
print("Limits of the antipolar branch")
print(f"equal-energy switching field: {E_switch/KV_CM:.2f} kV/cm")
print(f"end of antipolar branch: {E_end/KV_CM:.2f} kV/cm")
print(f"dS just after switching: {dS_switched/1e3:.3f} mJ/(cm^3 K)")
print(f"total dS turns negative at: {E_reverse/KV_CM:.1f} kV/cm")
print(f"mixed phase for g/bA = 0.5 below: {T_mixed:.0f} K")
print("Neglected effects (rough inputs)")
print(f"assumed breakdown field: {E_breakdown/KV_CM:.0f} kV/cm")
print(f"applied/breakdown field: {E_op/E_breakdown:.2f}")
print(f"plate thickness: {thickness*1e3:.2f} mm")
print(f"thermal diffusivity: {diffusivity*1e6:.2f} mm^2/s")
print(f"conductivity: {conductivity:.1e} S/m")
print(f"thermal relaxation time: {hold_time*1e3:.1f} ms")
print(f"leakage heating in that time: {dT_leak*1e3:+.2f} mK")
print(f"sixth-order coefficient: {d6:.1e} J m^9/C^6")
print(f"dT with sixth-order term: {dT_sixth*1e3:.2f} mK")
print(f"stiffness, Q: {stiffness/1e9:.0f} GPa, {Q:.3f} m^4/C^2")
print(f"g/bA when clamped: {clamped['g']/clamped['bA']:.3f}")
print(f"dT when clamped: {dT_clamped*1e3:.2f} mK")
print(f"gradient coefficient: {gradient:.1e} J m^3/C^2")
print(f"correlation length: {xi*1e9:.2f} nm")
print(f"<dA^2>/A0^2 from ball-averaged correlation function: {fluctuation:.3f}")
print(f"slope of g/bA that cancels dS: {cancel_slope:.3f} 1/K")
print("success")
```

Running it gives:

```
Model inputs (round; rough lead zirconate regime)
T_A, T_P, operating T: 500, 400, 450 K
Curie constant: 1.50e+05 K
slope a: 7.5294e+05 J m/(C^2 K)
bA = bP: 1.00e+09 J m^5/C^4
g: 3.00e+09 J m^5/C^4
g/bA from two sublattices: 3
lattice heat capacity: 3.00 J/(cm^3 K)
applied field: 40.0 kV/cm
Results at the operating temperature
A at zero field: 19.403 uC/cm^2
A in the field: 18.801 uC/cm^2
kappa: 1.5059e+08 J m/C^2
relative susceptibility: 750.0
P, linear: 2.656 uC/cm^2
P, full: 2.769 uC/cm^2
dS, small-field law: 0.5313 mJ/(cm^3 K)
dS, full: 0.5773 mJ/(cm^3 K)
dS, Maxwell integral: 0.5773 mJ/(cm^3 K)
order heat capacity: 0.1276 J/(cm^3 K)
dT, small-field law: -76.44 mK
dT, full adiabatic: -82.90 mK
dT at 10 kV/cm: -4.80 mK
dT at 20 kV/cm: -19.47 mK
dT at 30 kV/cm: -44.91 mK
dT at 520 K, same field: +122.51 mK
dS at 10 kV/cm against g/bA
g/bA = 0.5: -58.543 J/(m^3 K)
g/bA = 0.8: -16.359 J/(m^3 K)
g/bA = 1.0: +0.000 J/(m^3 K)
g/bA = 1.5: +21.314 J/(m^3 K)
g/bA = 3.0: +33.360 J/(m^3 K)
Limits of the antipolar branch
equal-energy switching field: 71.28 kV/cm
end of antipolar branch: 79.52 kV/cm
dS just after switching: 7.770 mJ/(cm^3 K)
total dS turns negative at: 146.1 kV/cm
mixed phase for g/bA = 0.5 below: 300 K
Neglected effects (rough inputs)
assumed breakdown field: 100 kV/cm
applied/breakdown field: 0.40
plate thickness: 0.50 mm
thermal diffusivity: 0.50 mm^2/s
conductivity: 1.0e-08 S/m
thermal relaxation time: 50.7 ms
leakage heating in that time: +2.70 mK
sixth-order coefficient: 5.0e+09 J m^9/C^6
dT with sixth-order term: -67.23 mK
stiffness, Q: 150 GPa, 0.020 m^4/C^2
g/bA when clamped: 2.786
dT when clamped: -83.92 mK
gradient coefficient: 1.0e-10 J m^3/C^2
correlation length: 1.15 nm
<dA^2>/A0^2 from ball-averaged correlation function: 0.090
slope of g/bA that cancels dS: 0.040 1/K
success
```
